Trilinear coupling in hybrid improper ferroelectrics

1. Premises

(a) The parent crystal is nonpolar, with space group G. The Landau free energy per volume, f, is a G-invariant polynomial in the mode amplitudes. States are homogeneous, at fixed strain and zero macroscopic electric field. Equilibrium is the global minimum of f.

(b) Two nonpolar modes Q₁ and Q₂ transform by real orthogonal representations D₁ and D₂ of G, irreducible over the reals (irreps). Their wave vectors are commensurate, so G acts through a finite group Ḡ.

(c) The polarization P transforms by a polar irrep D_P, a zone-centre irrep contained in the vector representation. P by itself is stable.

A ferroelectric is called hybrid improper when P is induced by the product of two nonpolar modes of different irreps.

2. When the invariant exists

A trilinear form Σ c_ijl Q₁ᵢ Q₂ⱼ P_l is invariant when its coefficient array c is fixed by D₁ ⊗ D₂ ⊗ D_P. The group average of this representation projects onto the fixed arrays. Its trace counts the independent invariants:

n = (1/|Ḡ|) Σ tr D₁(h) tr D₂(h) tr D_P(h), summed over h in Ḡ. (1)

Average over the lattice translations first. In a Bloch basis, a translation t multiplies the product of components with wave vectors k₁ and k₂ by exp[−i(k₁ + k₂)·t], and leaves P unchanged. This phase averages to 1 if k₁ + k₂ is a reciprocal lattice vector, and to 0 otherwise.

The character of D_P is real, so (1) is the inner product of the characters of D₁ ⊗ D₂ and D_P. Character orthogonality then gives the rule. A trilinear invariant exists if and only if

(i) some arm k₁ of the first star and some arm k₂ of the second add up to a reciprocal lattice vector, and

(ii) the zone-centre part of D₁ ⊗ D₂, spanned by the products from all such pairs of arms, contains D_P.

3. The case X₂⁺, X₃⁻, Γ₅⁻

Take a model layered perovskite of the Ca₃Mn₂O₇ kind, with assumed parent group I4/mmm and the origin at a point of full symmetry 4/mmm. The conventional cell has edges a, a, c. Let u, v, z be unit vectors along [110], [−110], [001].

G is generated by the fourfold rotation C₄ about z (u → v, v → −u), the twofold rotation C₂ about u, the inversion I, and the translations t₁ = (a, 0, 0) and t₂ = (a/2, a/2, c/2).

In units (2π/a, 2π/a, 2π/c), reciprocal lattice vectors are integer triples with an even sum. The X star has the arms k_u = (1/2, 1/2, 0) and k_v = (−1/2, 1/2, 0). The sums 2k_u and 2k_v are reciprocal lattice vectors, and k_u + k_v = (0, 1, 0) is not. By (i), both factors must come from the same arm.

The irrep labels are defined here by the following patterns on the lattice points R.

X₂⁺, amplitudes (η_u, η_v): an axial vector along z, that is an octahedral rotation, modulated by cos(k_u·R) or cos(k_v·R).

X₃⁻, amplitudes (ξ_u, ξ_v): patterns transforming as the polar vectors v cos(k_u·R) and −u cos(k_v·R). Since z × u = v and z × v = −u, these describe tilts about u and about v, with opposite senses in two layers placed symmetrically above and below R.

Γ₅⁻, amplitudes (P_u, P_v): the uniform in-plane polarization.

Applying the generators to these patterns gives the images of η, ξ and P:

C₄: (η_v, η_u), (−ξ_v, ξ_u), (−P_v, P_u)
C₂: (−η_u, −η_v), (−ξ_u, ξ_v), (P_u, −P_v)
I: (η_u, η_v), (−ξ_u, −ξ_v), (−P_u, −P_v)
t₁: (−η_u, −η_v), (−ξ_u, −ξ_v), (P_u, P_v)
t₂: (−η_u, η_v), (−ξ_u, ξ_v), (P_u, P_v)

Of the eight products ηξP, the four that mix arms are odd under t₂. The products η_u ξ_u P_v and η_v ξ_v P_u are odd under C₂. The remaining two are exchanged by C₄, and their sum is fixed by all five generators. Hence n = 1, and the invariant is

γ(η_u ξ_u P_u + η_v ξ_v P_v). (2)

There is no term ηξP_z, because C₄² reverses ξ and leaves η and P_z unchanged. Terms ηP and ξP are odd under t₁, and terms ηηP and ξξP are odd under I. Thus (2) is the lowest-order coupling linear in P.

4. Eliminating P

Take η and ξ dimensionless, with Q₁² = η_u² + η_v² and Q₂² = ξ_u² + ξ_v². The model free energy is

f = f₀ + (P_u² + P_v²)/(2χ) + γ(η_u ξ_u P_u + η_v ξ_v P_v),

f₀ = α₁Q₁²/2 + α₂Q₂²/2 + β(Q₁⁴ + Q₂⁴)/4 + λQ₁²Q₂²/2 + δ(Q₁² + Q₂²)³/6. (3)

Here α₁ = κ(T − T₁) and α₂ = κ(T − T₂), with T₁ > T₂. The constants κ, β, δ and χ are positive, and |λ| < β. In SI units χ = ε₀χₑ, where χₑ is the susceptibility at fixed η and ξ. Equal κ and β for the two modes, and zero coefficients for all other invariants, are premises of the model.

Since χ > 0, f has a single minimum in P. Setting ∂f/∂P = 0 gives

P_u = −χγ η_u ξ_u, P_v = −χγ η_v ξ_v.

On substitution, the quadratic term contributes χγ²(η_u²ξ_u² + η_v²ξ_v²)/2 and the trilinear term contributes −2 times as much. Therefore

f = f₀ − (χγ²/2)(Q₁²Q₂² − η_u²ξ_v² − η_v²ξ_u²).

At fixed nonzero Q₁² and Q₂², and for γ ≠ 0, this is least when η_u ξ_v = η_v ξ_u = 0, so both modes occupy the same arm. Choose arm u and write η_u = Q₁, ξ_u = Q₂, P_u = P, now with signs. Then

P = −χγQ₁Q₂, (4)

f = f₀ − χγ²Q₁²Q₂²/2. (5)

The added term is attractive for either sign of γ. It turns the biquadratic term of (3) into −gQ₁²Q₂²/2, where

g = χγ² − λ > −β.

5. Domains and reversal

For given nonzero magnitudes of Q₁ and Q₂, arm u carries four states of equal energy:

(Q₁, Q₂, P), the reference state;
(−Q₁, −Q₂, P), its image under t₁;
(Q₁, −Q₂, −P), its image under I;
(−Q₁, Q₂, −P), its image under t₁I.

C₄ produces four more on arm v, polarized along v. A state with reversed P therefore lies on the same arm, and by (4) the product Q₁Q₂ has changed sign. Between the initial and final states, reversal of P flips exactly one of Q₁ and Q₂. Flipping both gives an antiphase domain with the same P.

The reference state is fixed by the translations with exp(ik_u·t) = 1, by the mirror IC₄² normal to z, and by the screw rotation t₁C₂ along u. In the axes u, v, z these generate A2₁am, with point group mm2 and a doubled primitive cell. Its index in G is 4 × 2 = 8, the number of domains.

6. Two transitions or one

Define s = Q₁² + Q₂², r = (Q₁² − Q₂²)/s with |r| ≤ 1, and Δ = κ(T₁ − T₂)/2 > 0. Inserting Q₁² = s(1 + r)/2 and Q₂² = s(1 − r)/2 into (5) gives

f = α(r)s/2 − B(r)s²/8 + δs³/6, (6)

α(r) = α₁ + Δ(1 − r), B(r) = g − β − (β + g)r².

At fixed s, f is a convex parabola in r, with ∂f/∂r = −Δs/2 + (β + g)rs²/4. Its minimum on the allowed interval is at

r = min(1, s₀/s), s₀ = 2Δ/(β + g). (7)

So Q₂, and with it P, is nonzero when s > s₀ and zero otherwise.

Weak coupling, g < β. Here f is strictly convex in the variables Q₁² and Q₂². Its minimum is unique in these variables and moves continuously with T. Q₁ sets in at T₁ and then obeys α₁ + βs + δs² = 0. Q₂ sets in when s reaches s₀, at

T′ = T₁ − (βs₀ + δs₀²)/κ. (8)

There are two continuous transitions. Increasing γ² lowers s₀ and narrows the interval T₁ − T′, which stays positive.

Strong coupling, g > β. For T > T₁ every α(r) is positive, so f can become negative only along a direction with B(r) > 0. Such directions exist if and only if g > β. Write

B(r) = (β + g)(ρ² − r²), ρ² = (g − β)/(g + β), 0 < ρ < 1.

They are the directions |r| < ρ. Completing the square in (6) gives

f = (s/2)[α(r) − 3B²/(64δ)] + (δs/6)[s − 3B/(8δ)]².

Along such a direction, f first reaches the parent value 0 when the first bracket vanishes, and it does so at s = 3B/(8δ). The bracket vanishes when α₁ equals

H(r) = K(ρ² − r²)² − Δ(1 − r), K = 3(β + g)²/(64δ). (9)

The parent phase is thus left by a jump above T₁ if and only if H(r) > 0 for some |r| < ρ. This means that Δ is less than the maximum of K(ρ² − r²)²/(1 − r).

The logarithmic derivative of this function has the sign of 3r² − 4r + ρ². On |r| < ρ that sign changes once, from plus to minus, at

r₀ = [2 − √(4 − 3ρ²)]/3.

There ρ² − r₀² = 4r₀(1 − r₀), so the maximum is 16Kr₀²(1 − r₀). The conditions for the jump are

χγ² > β + λ and T₁ − T₂ < ΔT_max = 32Kr₀²(1 − r₀)/κ. (10)

When (10) holds, H is negative at r = ±ρ and has a positive interior maximum. Setting dH/dr = 0 locates it at r_c, the smaller positive root of

4Kr(ρ² − r²) = Δ.

The transition temperature and the jump in s are

T_c = T₁ + H(r_c)/κ, s_c = 3(β + g)(ρ² − r_c²)/(8δ). (11)

Since r_c < ρ < 1, the amplitudes Q₁, Q₂ and P all jump from zero together. This is the avalanche transition. It occurs while α₁ and α₂ are both positive, so that either mode alone would raise f. The entropy per volume, −∂f/∂T = −κs/2, jumps as well, giving a latent heat L = κT_c s_c/2.

No further transition follows. T enters f through the term κTs/2 alone, so the minimizing s cannot fall on cooling and stays above s₀. With r = s₀/s, (6) is a cubic in s whose single local minimum moves continuously with T.

7. Numerical illustration

For the X₂⁺, X₃⁻, Γ₅⁻ model of section 3, take these assumed parameters. The results belong to the model and are not measured properties of Ca₃Mn₂O₇.

T₁ = 500 K (rotation), T₂ = 450 K (tilt)
κ = 2.0 × 10⁵ J/(m³ K)
β = 1.0 × 10⁸ J/m³
λ = 2.0 × 10⁷ J/m³
δ = 5.0 × 10⁷ J/m³
χₑ = 50
γ = 7.0 × 10⁸ V/m

With γ set to zero, the rotation would appear at 500 K and, by (8), the tilt at 434 K. Both transitions would be continuous and P would vanish.

With the assumed γ, χγ² = 2.17 × 10⁸ J/m³ exceeds β + λ = 1.20 × 10⁸ J/m³. Then ρ² = 0.326, r₀ = 0.0873 and ΔT_max = 92.0 K, which exceeds T₁ − T₂ = 50 K. Both conditions (10) hold.

The root is r_c = 0.0466, and (11) gives T_c = 520 K and s_c = 0.722. At this single first-order transition the amplitudes jump to |Q₁| = 0.615 and |Q₂| = 0.587, with latent heat L = 3.75 × 10⁷ J/m³. By (4), the polarization jumps to |P| = 0.112 C/m², directed along ±u or ±v.